\section*{Negative bound charge at GaN on AlN does not guarantee holes}

\section{The charge to put into the calculation}

Before a band or transport calculation assigns a hole density to an undoped GaN layer on AlN, one must decide what balances the negative bound charge at the interface. Setting the hole density equal to the bound charge divided by $e$ gives $5\times10^{13}\,\mathrm{cm^{-2}}$ for the example below. For a 2 nm GaN cap with a surface barrier of 0.8 eV, the equilibrium answer is no holes at all: its valence edge at the interface lies $0.80$ eV below the Fermi level, and the balancing charge sits at the surface.

Neutrality requires a positive charge equal to the bound charge. It does not say whether that charge consists of mobile holes, charged surface states or ionized impurities. The Fermi level decides this, so the whole potential between the surface and the back of the AlN is needed.

\section{Model and signs}

Let $x$ run from the GaN surface at $x=0$ into the crystal. The interface is at $x=t$ and the back of the AlN at $x=t+t_b$. Growth is along $-x$, with the gallium-polar face outward. For polarization components $P$ along the growth direction, $\rho=-\nabla\cdot\mathbf P$ gives the interface sheet charge
\begin{equation}
\sigma=P_{\rm AlN}-P_{\rm GaN}.
\end{equation}
In the usual zinc-blende reference the AlN component is negative. The GaN component is less negative, or close to zero when the GaN is compressed to fit the AlN, so $\sigma<0$. Write $\sigma=-S$ with $S>0$.

The layers are undoped and share one Fermi level $E_F$. Let $ev(x)$ be the valence edge minus $E_F$, with the AlN edge shifted up by the valence offset $V$ so that $v$ is continuous. The true AlN edge is $ev-V$. Electron energies vary as minus $e$ times the electrostatic potential, so the electric field along $x$ is $+v'$. Gauss's law is
\begin{equation}
(\varepsilon v')'=\rho, \label{gauss}
\end{equation}
where $\rho$ contains the sheet $-S$ and any holes, and $\varepsilon$ contains the linear dielectric response.

Three energies describe the band profile: two are given, and the interface value is to be found. At the surface the conduction edge lies $\phi$ above $E_F$, so the valence edge lies $\Delta=E_g-\phi$ below it. At the back, $ev=-B$. At the interface, $ev=U$, and $U<0$ means that the GaN valence edge is below $E_F$. The value of $\phi$ is the barrier present in the actual structure.

The example uses rough typical values: $S=8.0\,\mu\mathrm{C/cm^2}=0.080\,\mathrm{C/m^2}$, $E_g=3.4$ eV, $\phi=0.8$ eV, $V=0.8$ eV, and relative permittivities 10 for GaN and 9 for AlN. The AlN is 500 nm thick, and at its back $E_F$ is 3.0 eV above the AlN valence edge. Hence $\Delta=2.6$ eV and $B=3.0-0.8=2.2$ eV.

\section{The counter-example: a 2 nm cap}

\subsection{The valence edge}

Suppose first that there are no holes. Then $v$ is linear in each layer:
\begin{equation}
v'_{\rm GaN}=\frac{U+\Delta}{et},\qquad
v'_{\rm AlN}=-\frac{U+B}{et_b}.
\end{equation}
Integrating (\ref{gauss}) across the interface gives
\begin{equation}
\varepsilon_b v'_{\rm AlN}-\varepsilon v'_{\rm GaN}=-S .
\end{equation}
With $C=\varepsilon/t$ and $C_b=\varepsilon_b/t_b$, inserting the slopes and changing all signs yields
\begin{equation}
C(U+\Delta)+C_b(U+B)=eS. \label{node}
\end{equation}
Collecting the terms in $U$ gives the hole-free edge
\begin{equation}
U_0=\frac{eS-C\Delta-C_bB}{C+C_b}. \label{edge}
\end{equation}
For thick AlN, $C_b\ll C$ and
\begin{equation}
U_0\simeq-\Delta+\frac{eSt}{\varepsilon}. \label{ramp}
\end{equation}
The bound charge sets the slope, while the surface sets the starting point. As $t\to0$ at fixed $S$, $U_0\to-\Delta$: the interface edge is as deep as the surface edge.

For $t=2$ nm, (\ref{edge}) corresponds to a cap field of 9.01 MV/cm and a potential drop of 1.80 V. Therefore
\begin{equation}
U_0=-2.60+1.80=-0.80\ \mathrm{eV}.
\end{equation}
The two terms of (\ref{node}), divided by $e$, are the positive charges at the surface and at the back. They are $99.7\%$ and $0.3\%$ of $S$. The surface term is the net surface charge, including the bound charge of the GaN termination, for zero field outside the crystal.

\subsection{The first hole level}

A hole at the interface also has confinement energy. Let $\xi=t-x$ be the distance into the cap and $F=v'_{\rm GaN}$. Measure hole energy $E$ downward from the interface valence edge. In GaN,
\begin{equation}
-\frac{\hbar^2}{2m_z}\psi''+eF\xi\,\psi=E\psi .
\end{equation}
Define $\ell$ by $\ell^3=\hbar^2/(2m_zeF)$ and $u=(\xi-E/eF)/\ell$. Since $\psi''=\ell^{-2}d^2\psi/du^2$ and $\hbar^2/(2m_z\ell^2)=eF\ell$, the equation becomes $d^2\psi/du^2=u\psi$. Its solution decaying into the cap is $\mathrm{Ai}(u)$. This neglects the distant surface wall.

In AlN the barrier is $V$. Its small slope is neglected and the same mass is used, so
\begin{equation}
\psi\propto e^{\kappa\xi},\qquad
\kappa=\frac{\sqrt{2m_z(V-E)}}{\hbar}\qquad(\xi<0).
\end{equation}
Continuity of $\psi$ and $\psi'$ at $\xi=0$ gives
\begin{equation}
\mathrm{Ai}'\!\left(-\frac{E_1}{eF\ell}\right)
=\kappa\ell\,\mathrm{Ai}\!\left(-\frac{E_1}{eF\ell}\right).\label{airy}
\end{equation}
The lowest root, found numerically for $m_z=2m_0$, is $E_1=0.43$ eV. The first subband thus lies at $-0.80-0.43=-1.23$ eV relative to $E_F$.

For in-plane mass $m_\parallel$ and two spins, the density of states is $D=m_\parallel/(\pi\hbar^2)$. Integrating the Fermi function from the subband edge gives
\begin{equation}
p=Dk_BT\ln\!\left[1+e^{(U_0-E_1)/k_BT}\right]
\simeq Dk_BT\,e^{(U_0-E_1)/k_BT}. \label{thermal}
\end{equation}
With $m_\parallel=1.5m_0$ and $T=300$ K, the prefactor is about $1.6\times10^{13}\,\mathrm{cm^{-2}}$ and the exponent about $-47$. The result is $p\approx4\times10^{-8}\,\mathrm{cm^{-2}}$, which is zero for any sample. The hole-free assumption is therefore consistent, although the interface carries its full negative bound charge.

\section{The general statement and its proof}

Let $\lambda_0$ be the lowest hole energy in the hole-free potential, measured downward from $E_F$. In the geometry above, $\lambda_0=E_1-U_0$.

\emph{Statement.} In this Hartree model, where holes interact only through (\ref{gauss}), with fixed potentials at the surface and back, the equilibrium state at zero temperature contains holes if and only if $\lambda_0<0$, that is, $U_0>E_1$.

\emph{Proof.} If $\lambda_0<0$, the hole-free potential has a hole state that equilibrium would fill. The hole-free state is then inconsistent, so holes must be present.

Now let $\lambda_0\ge0$. The hole-free state is consistent. Suppose there were another solution $v$ with a nonzero hole density $n(x)\ge0$, and let $w=v-v_0$, where $v_0$ is the hole-free solution. The bound charge cancels in the difference:
\begin{equation}
(\varepsilon w')'=en\ge0,\qquad w(0)=w(t+t_b)=0 .
\end{equation}
Thus $\varepsilon w'$ never decreases with $x$. Starting and ending at zero, $w$ can first fall and then rise, but it cannot be positive. The hole potential energy changes by $-ew\ge0$. By the variational principle,
\begin{equation}
\lambda[v]=\min_\psi\langle\psi|H_0-ew|\psi\rangle\ge\lambda_0\ge0 ,
\end{equation}
where $H_0$ is the hole Hamiltonian in the hole-free potential. No level is then occupied, which contradicts $n\ne0$. \hfill$\square$

The physical content is that the electrostatic potential of holes repels further holes, so it cannot create the band bending needed to sustain them. Exchange and correlation, which the model omits, lower the hole energy at low density and can admit holes at slightly positive $\lambda_0$. Estimates put this margin between a few meV and about 20 meV, or at most about 0.02 nm of cap thickness. This is negligible against the 1.23 eV of the 2 nm cap. At finite temperature the same argument, applied to every level by the min--max principle, shows that the true density cannot exceed the density calculated from the hole-free levels.

A simpler sufficient condition follows. When $U_0+\Delta>0$ and $U_0+B>0$, the hole potential energy is lowest on the GaN side of the interface, where it equals $-U_0$. Kinetic energy is positive, so $\lambda_0>-U_0$. If $U_0\le0$, there is no hole gas at zero temperature, whatever the effective mass. The 2 nm cap satisfies this condition.

\section{The onset thickness}

At onset, $U_0=E_1$. Putting this into (\ref{node}) and moving the AlN term to the right gives
\begin{equation}
\frac{\varepsilon}{t_c}(\Delta+E_1)=eS-C_b(B+E_1)\equiv eS' .
\end{equation}
Hence
\begin{equation}
t_c=\frac{\varepsilon(\Delta+E_1)}{eS'}. \label{onset}
\end{equation}
Here $E_1$ is evaluated at the onset field $S'/\varepsilon=8.99$ MV/cm, so (\ref{airy}) and (\ref{onset}) are solved together. This gives
\begin{equation}
t_c=\frac{2.60+0.43}{0.899}\ \mathrm{nm}=3.37\ \mathrm{nm}.
\end{equation}

Two limits show the role of confinement. Setting $E_1=0$ gives 2.89 nm, the thickness at which the valence edge meets $E_F$. An infinitely high AlN barrier requires $\mathrm{Ai}(-E_1/eF\ell)=0$, hence $E_1=2.338\,eF\ell$, and gives 3.54 nm. The true barrier lets the wave enter AlN, and the onset lies between these limits. Since $\ell=0.28$ nm is comparable with the lattice spacing, the effective-mass value of $E_1$ is an estimate. The two limits bracket the onset for $m_z=2m_0$. A much lighter hole has a larger $E_1$, and its onset can lie above 3.54 nm.

\section{Caps above the onset}

Treat the holes as a sheet at the interface. Their charge adds $e^2p$ to the left of (\ref{node}):
\begin{equation}
C(U+\Delta)+C_b(U+B)+e^2p=eS. \label{withholes}
\end{equation}
If the edge stays near its onset value, $U\simeq E_1$, then
\begin{align}
e^2p&\simeq eS-C_b(B+E_1)-\frac{\varepsilon}{t}(\Delta+E_1)\nonumber\\
&=eS'-eS'\frac{t_c}{t},
\end{align}
where the last term uses (\ref{onset}). Therefore
\begin{equation}
p\simeq\frac{S'}{e}\left(1-\frac{t_c}{t}\right)\qquad(t>t_c). \label{law}
\end{equation}

The table compares this law with a self-consistent solution at 300 K. In that solution (\ref{gauss}) and the hole Schr\"odinger equation are discretized on a grid and iterated together. Each level is filled as in (\ref{thermal}), and its charge is spread according to $|\psi|^2$. Only one hole band is included, although GaN has other valence bands close to it. Exchange and correlation are omitted, although the gas is dilute ($r_s$ about 5 at $10^{13}$ and 2.5 at $4\times10^{13}\,\mathrm{cm^{-2}}$). A local-density estimate lowers $U$ by 0.09 to 0.13 eV above the onset and raises $p$ by about 15\% at 4 nm, 5\% at 6 nm, 2\% at 10 nm and 1\% at 20 nm. The surface barrier is held at 0.8 eV and $S$ at its value for the thin cap. A thick cap that relaxes its misfit strain has a smaller $S$, and so fewer holes than the table gives. Here $-\lambda$ is the first subband minus $E_F$, and densities are in $\mathrm{cm^{-2}}$.

\begin{center}
\begin{tabular}{rrrrr}
$t$ (nm) & $U$ (eV) & $-\lambda$ (eV) & $p$ & law (\ref{law})\\ \hline
2 & $-0.80$ & $-1.23$ & $4\times10^{-8}$ & 0\\
3 & $0.10$ & $-0.33$ & $4.5\times10^{7}$ & 0\\
4 & $0.40$ & $-0.01$ & $0.9\times10^{13}$ & $0.8\times10^{13}$\\
6 & $0.42$ & $0.03$ & $2.3\times10^{13}$ & $2.2\times10^{13}$\\
10 & $0.42$ & $0.05$ & $3.4\times10^{13}$ & $3.3\times10^{13}$\\
20 & $0.42$ & $0.07$ & $4.2\times10^{13}$ & $4.1\times10^{13}$
\end{tabular}
\end{center}

At 3 nm the valence edge is already above $E_F$, yet the density is negligible because the first level is not. At 4 nm the cap is beyond the zero-temperature onset, but the self-consistent level lies 0.01 eV below $E_F$. Since this is less than $k_BT=0.026$ eV, thermal occupation still gives a large density. The gas there is not yet degenerate.

The law runs slightly low, and the stand-off of the gas gives one reason. Let the holes lie in GaN at mean distance $d$ from the interface, and let $S''$ be $S$ minus the charge balanced at the back. The surface charge is $S''-ep$. Integrating the displacement through the cap gives
\begin{equation}
\frac{\varepsilon(U+\Delta)}{e}=(S''-ep)t+epd,
\end{equation}
because a hole charge contributes to the displacement only between its position and the interface. Solving for $p$,
\begin{equation}
ep=\frac{S''t-\varepsilon(U+\Delta)/e}{t-d}.
\end{equation}
At fixed $U$, the stand-off raises $p$ by the factor $t/(t-d)$. The computed $U$ is also slightly below the onset value of 0.43 eV, which raises $p$ further.

Even the 20 nm cap has fewer holes than $S/e=5.0\times10^{13}\,\mathrm{cm^{-2}}$. In (\ref{withholes}) the surface and back terms are positive whenever $U>-\Delta$ and $U>-B$, so $ep<S$. Equating the two charges is a thick-cap approximation, even where a hole gas exists.

\section{Changing the surface alone}

Keep the 2 nm cap and its bound charge, but vary $\phi$. At onset $\Delta=eFt-E_1$, so
\begin{equation}
\phi_c=E_g-eFt+E_1=3.40-1.80+0.43=2.03\ \mathrm{eV}.
\end{equation}
A surface barrier above this value produces holes. With $\phi=2.6$ eV the self-consistent density at 300 K is $1.9\times10^{13}\,\mathrm{cm^{-2}}$. The same interface charge thus accompanies either an empty or a populated valence band. In this model a metal contact or a surface treatment acts through the value of $\phi$ that it establishes. The large barriers used here illustrate the principle and are not values to expect from an ordinary unbiased metal contact. With an electron affinity near 4.1 eV, the ideal work-function rule would require a metal of about 6.1 eV to reach even $\phi_c$, more than common metals provide.

\section{How far the example can be trusted}

Hole gases of several $10^{13}\,\mathrm{cm^{-2}}$, a rough figure, have been measured in undoped GaN layers of order ten nanometres on AlN. The 10 nm entry has that size. The surface barrier was held fixed, but in a real device it can depend on the charge that the surface supplies. Suppose $\phi=0.8$ eV had been taken from a flat-band surface with $10^{14}$ states per $\mathrm{cm^2\,eV}$. Supplying the extra positive charge $S$ would lower the surface Fermi level by $S/e$ divided by this density, or 0.50 eV. The 2 nm valence edge would move to $-0.30$ eV and the subband to $-0.73$ eV, still without a hole gas. This outcome depends on the high density assumed. The shift reaches the 1.23 eV needed for onset when the density falls to about $4\times10^{13}$ per $\mathrm{cm^2\,eV}$. With $2\times10^{13}$ or $10^{13}$ states per $\mathrm{cm^2\,eV}$, spread uniformly over the gap, the same 2 nm cap holds about $1.6\times10^{13}$ or $2.9\times10^{13}$ holes per $\mathrm{cm^2}$. The empty cap requires a surface that can supply nearly all of $S$ while its barrier stays below $\phi_c$. For thick AlN, (\ref{onset}) moves the onset by about $-1.1$ nm per eV of added surface barrier.

Other inputs, changed one at a time, matter as follows. Bound charges of $-6$ and $-10\,\mu\mathrm{C/cm^2}$ give onsets of 4.4 and 2.7 nm. A mass $m_z=m_0$ gives 3.46 nm, and a gap widened by 0.15 eV, to represent strain, gives 3.54 nm. One monolayer of cap, about 0.26 nm, moves the edge by 0.23 eV. Moving the back Fermi level across the whole AlN gap, taken as 6.1 eV, moves the 2 nm edge by 0.02 eV. At 500 K, with the bands held fixed, (\ref{thermal}) gives about $10\,\mathrm{cm^{-2}}$.

Ionized impurities in AlN add a charge $Q=eNw$ over a depletion width $w$. Integrating Poisson's equation gives a band bending $\beta=e^2Nw^2/(2\varepsilon_b)$, so $Q=\sqrt{2\varepsilon_bN\beta}$. For $N=10^{17}\,\mathrm{cm^{-3}}$, donors with the bulk Fermi level 0.3 eV below the conduction edge have $\beta=4.2$ eV. Acceptors with it at the valence edge have $\beta=1.6$ eV. The shifts of $U$, of size $eQt/\varepsilon$, are $-0.07$ and $+0.05$ eV.

The cap field is three times a rough bulk breakdown field of 3 MV/cm, but the cap is very thin. A carrier that starts at rest at a GaN band edge gains at most 1.80 eV from this field, or 0.53 of the gap, too little to create an electron--hole pair. This estimate does not cover electrons injected from the AlN conduction band, which also gain the conduction offset of $6.1-3.4-0.8=1.9$ eV and can exceed the gap. Interband overlap would require $U>\phi$, and in the table $U$ stays below 0.8 eV.

Light can create holes temporarily in a cap that has none in equilibrium. The WKB probability for such a hole to tunnel from the interface to the surface is $e^{-A}$, with
\begin{align}
A&=\frac{2\sqrt{2m_z}}{\hbar}\int_{E_1/eF}^{t}\sqrt{eF\xi-E_1}\,d\xi\nonumber\\
&=\frac{4\sqrt{2m_z}}{3\hbar eF}(eFt-E_1)^{3/2}.
\end{align}
With an attempt rate of order $E_1/h$, the escape time is roughly $0.3\,\mu$s for $m_z=2m_0$. The time is very sensitive to the mass, because $A$ contains $\sqrt{m_z}$ and a lighter hole also has a larger $E_1$. For $m_z=m_0$ the same estimate gives about 0.5 ns. The parabolic dispersion is also used up to 1.37 eV into the gap. A two-band form, which reduces the squared decay constant by the factor $1-(eF\xi-E_1)/E_g$, shortens the time for $m_z=2m_0$ about tenfold. Escape also requires a surface state at the energy of the hole, which lies in the gap there. No definite lifetime follows from this estimate. Since light can supply holes that equilibrium would not, a hole signal under illumination is not by itself evidence of an equilibrium hole gas.
